# Minimum Rectangle Fracture of a Plus-Shaped Mask Polygon: a numerical check

```python
"""Minimum partition of a plus-shaped mask polygon into rectangles.

Result under test: a simple rectilinear polygon without holes needs
    R_min = N - L + 1
non-overlapping rectangles, where N is the number of concave corners and L the
largest number of mutually non-intersecting chords. A chord is an axis-parallel
segment through the interior joining two concave corners; chords that share an
endpoint intersect. For a plus N = 4, L = 2, R_min = 3.

For one partition: R rectangles, S maximal straight cuts, X cut crossings,
D concave corners with two cut ends, K cuts that are chords,
K0 cuts with no end at a concave corner.
A polygon is stored as a set of unit cells (x, y); a rectangle is (x, y, w, h).
"""
import math
import random
from collections import Counter
from itertools import combinations, count
from scipy.integrate import quad


def block(x, y, w, h):
    return frozenset((i, j) for i in range(x, x + w) for j in range(y, y + h))


def bounding_box(cells):
    xs = [c[0] for c in cells]
    ys = [c[1] for c in cells]
    return min(xs), min(ys), max(xs) - min(xs) + 1, max(ys) - min(ys) + 1


def partitions(cells, limit, max_side=10**9):
    """Yield every partition of cells into at most limit rectangles."""
    if not cells:
        yield ()
        return
    if limit == 0:
        return
    if limit == 1:
        box = bounding_box(cells)
        if box[2] * box[3] == len(cells) and max(box[2:]) <= max_side:
            yield (box,)
        return
    # The leftmost cell of the lowest row must be a lower-left corner.
    y, x = min((c[1], c[0]) for c in cells)
    width = 0
    while (x + width, y) in cells and width < max_side:
        width += 1
        height = 0
        while height < max_side and all(
                (x + i, y + height) in cells for i in range(width)):
            height += 1
            rest = cells - block(x, y, width, height)
            for tail in partitions(rest, limit - 1, max_side):
                yield ((x, y, width, height),) + tail


def minimum_by_search(cells, max_side=10**9):
    for k in count(1):
        if next(partitions(cells, k, max_side), None) is not None:
            return k


def surrounding(x, y):
    return [(x - 1, y - 1), (x, y - 1), (x - 1, y), (x, y)]


def corners(cells, filled):
    """Grid points with the given number of filled surrounding cells."""
    points = {(x + i, y + j) for x, y in cells for i in (0, 1) for j in (0, 1)}
    return {p for p in points
            if sum(c in cells for c in surrounding(*p)) == filled}


def find_chords(cells):
    found = []
    for p, q in combinations(sorted(corners(cells, 3)), 2):
        if p[1] == q[1]:
            inside = all((x, p[1]) in cells and (x, p[1] - 1) in cells
                         for x in range(p[0], q[0]))
        elif p[0] == q[0]:
            inside = all((p[0], y) in cells and (p[0] - 1, y) in cells
                         for y in range(p[1], q[1]))
        else:
            inside = False
        if inside:
            found.append((p, q))
    return found


def intersect(a, b):
    return all(max(a[0][k], b[0][k]) <= min(a[1][k], b[1][k]) for k in (0, 1))


def max_disjoint(chords):
    for size in range(len(chords), 0, -1):
        for chosen in combinations(chords, size):
            if not any(intersect(a, b) for a, b in combinations(chosen, 2)):
                return size
    return 0


def minimum_by_formula(cells):
    return len(corners(cells, 3)) - max_disjoint(find_chords(cells)) + 1


def owners(tiling):
    return {c: k for k, r in enumerate(tiling) for c in block(*r)}


def cut_edges(tiling):
    """Unit edges separating two different rectangles inside the polygon."""
    own = owners(tiling)
    edges = set()
    for (x, y), k in own.items():
        if own.get((x, y - 1), k) != k:
            edges.add(("h", x, y))
        if own.get((x - 1, y), k) != k:
            edges.add(("v", x, y))
    return edges


def cut_statistics(tiling, concave):
    edges = cut_edges(tiling)
    degree = Counter()
    segments = []
    for kind, x, y in edges:
        dx, dy = (1, 0) if kind == "h" else (0, 1)
        degree[(x, y)] += 1
        degree[(x + dx, y + dy)] += 1
        if (kind, x - dx, y - dy) not in edges:
            ex, ey = x, y
            while (kind, ex, ey) in edges:
                ex, ey = ex + dx, ey + dy
            segments.append(((x, y), (ex, ey)))
    concave_ends = [sum(p in concave for p in s) for s in segments]
    return {"S": len(segments),
            "X": sum(d == 4 for d in degree.values()),
            "D": sum(degree[p] == 2 for p in concave),
            "K": concave_ends.count(2), "K0": concave_ends.count(0)}


def polygon_cells(vertices, xs, ys):
    """Cells of the grid xs, ys whose midpoints lie inside the polygon."""
    sides = list(zip(vertices, vertices[1:] + vertices[:1]))
    cells = set()
    for i in range(len(xs) - 1):
        for j in range(len(ys) - 1):
            px, py = (xs[i] + xs[i + 1]) / 2, (ys[j] + ys[j + 1]) / 2
            hits = sum(a[0] == b[0] and a[0] > px
                       and min(a[1], b[1]) < py < max(a[1], b[1])
                       for a, b in sides)
            if hits % 2:
                cells.add((i, j))
    return frozenset(cells)


def plus_outline(size, low, high, shift_right=0, shift_top=0):
    """Plus whose right arm is moved up and whose top arm is moved right."""
    r0, r1 = low + shift_right, high + shift_right
    t0, t1 = low + shift_top, high + shift_top
    return [(0, low), (low, low), (low, 0), (high, 0), (high, r0), (size, r0),
            (size, r1), (t1, r1), (t1, size), (t0, size), (t0, high), (0, high)]


def on_vertex_grid(outline):
    return polygon_cells(outline, sorted({p[0] for p in outline}),
                         sorted({p[1] for p in outline}))


# ---- The plus on its vertex grid: complete enumeration --------------------
bar_length, bar_width, grid = 600, 200, 50          # nm on the mask
low = (bar_length - bar_width) // 2
high = low + bar_width
plus = on_vertex_grid(plus_outline(bar_length, low, high))
N, convex = len(corners(plus, 3)), len(corners(plus, 1))
chords = find_chords(plus)
L = max_disjoint(chords)
conflicts = sum(intersect(a, b) for a, b in combinations(chords, 2))
all_plus = list(partitions(plus, len(plus)))
histogram = Counter(len(t) for t in all_plus)
R_min = min(histogram)
assert convex == N + 4
assert R_min == N - L + 1 == 3

# Overlapping cover: smallest family of rectangles whose union is the plus.
inside_blocks = [b for b in (block(x, y, w, h) for x in range(3)
                 for y in range(3) for w in range(1, 4 - x)
                 for h in range(1, 4 - y)) if b <= plus]
cover_min = next(k for k in count(1)
                 if any(frozenset().union(*f) == plus
                        for f in combinations(inside_blocks, k)))
assert cover_min < R_min

# ---- Every partition of a finer plus: identities, bound, grid reduction ---
fine = polygon_cells(plus_outline(4, 1, 3), range(5), range(5))
fine_concave = corners(fine, 3)
fine_L = max_disjoint(find_chords(fine))
fine_histogram = Counter()
crossing_cases = double_cases = 0
sample = {0: 0, 1: 2, 2: 3}      # last fine column or row of each coarse one
for tiling in partitions(fine, len(fine)):
    R = len(tiling)
    fine_histogram[R] += 1
    s = cut_statistics(tiling, fine_concave)
    crossing_cases += s["X"] > 0
    double_cases += s["D"] > 0
    assert R == 1 + s["S"] + s["X"]
    assert R == 1 + len(fine_concave) - s["K"] + s["D"] + s["X"] + s["K0"]
    assert s["K"] - s["D"] - s["X"] <= fine_L
    own = owners(tiling)
    groups = {}
    for i, j in plus:
        groups.setdefault(own[(sample[i], sample[j])], set()).add((i, j))
    assert len(groups) <= R
    for g in groups.values():
        box = bounding_box(g)
        assert box[2] * box[3] == len(g)
assert min(fine_histogram) == 3 and fine_histogram[3] == 2
assert crossing_cases > 0 and double_cases > 0

# ---- Random simple polygons without holes ---------------------------------
rng = random.Random(7)


def neighbours(c):
    x, y = c
    return [(x + 1, y), (x - 1, y), (x, y + 1), (x, y - 1)]


def random_polygon(side=5, area=14):
    while True:
        cells = {(rng.randrange(side), rng.randrange(side))}
        while len(cells) < area:
            border = sorted({n for c in cells for n in neighbours(c)
                             if n not in cells and 0 <= min(n)
                             and max(n) < side})
            cells.add(rng.choice(border))
        pinched = any({(x, y), (x + 1, y + 1)} <= cells
                      and not {(x + 1, y), (x, y + 1)} & cells
                      or {(x + 1, y), (x, y + 1)} <= cells
                      and not {(x, y), (x + 1, y + 1)} & cells
                      for x in range(side) for y in range(side))
        if pinched:
            continue
        outside = {(-1, -1)}
        stack = [(-1, -1)]
        while stack:
            for n in neighbours(stack.pop()):
                if (-1 <= min(n) and max(n) <= side
                        and n not in cells and n not in outside):
                    outside.add(n)
                    stack.append(n)
        if len(outside) + len(cells) == (side + 2) ** 2:
            return frozenset(cells)


shapes = {random_polygon() for _ in range(120)}
L_counts = Counter()
for shape in shapes:
    assert len(corners(shape, 1)) == len(corners(shape, 3)) + 4
    assert minimum_by_search(shape) == minimum_by_formula(shape)
    L_counts[max_disjoint(find_chords(shape))] += 1
assert len(L_counts) > 1

# ---- Offset arms ----------------------------------------------------------
one_offset = on_vertex_grid(plus_outline(bar_length, low, high, grid, 0))
two_offsets = on_vertex_grid(plus_outline(bar_length, low, high, grid, grid))
one_min, two_min = minimum_by_search(one_offset), minimum_by_search(two_offsets)
assert one_min == minimum_by_formula(one_offset) == 3
assert two_min == minimum_by_formula(two_offsets) == 5

# ---- Mask example on a 50 nm grid -----------------------------------------
axis = range(0, bar_length + grid, grid)
mask = polygon_cells(plus_outline(bar_length, low, high), axis, axis)
best = list(partitions(mask, 3))
assert len(best) == 2
assert all(max(max(r[2:]) for r in t) * grid == bar_length for t in best)
seams = [len(cut_edges(t)) * grid for t in best]
assert seams[0] == seams[1]
five_cells = next(t for t in all_plus if len(t) == 5)
# In this example every vertex-grid interval has the same length.
assert low == bar_width == bar_length - high
five_seam = len(cut_edges(five_cells)) * bar_width

max_side_nm = 350
limited = minimum_by_search(mask, max_side_nm // grid)
limited_example = next(partitions(mask, limited, max_side_nm // grid))
assert limited == 4

# Rough typical values for a variable-shaped-beam writer.
dose, current_density, settle_ns = 40.0, 400.0, 80.0   # uC/cm2, A/cm2, ns
pitch_nm, number = 1000.0, 1e10
blur_nm, gap_nm, eta = 15.0, 2.0, 0.6
flash_ns = dose * 1e-6 / current_density * 1e9


def hours(shots):
    return shots * number * (flash_ns + settle_ns) * 1e-9 / 3600


def gaussian(u):
    return math.exp(-u * u / (2 * blur_nm**2)) / (blur_nm * math.sqrt(2 * math.pi))


seam_error = math.erf(gap_nm / (2 * math.sqrt(2) * blur_nm))
exposed = 2 * quad(gaussian, gap_nm / 2, 12 * blur_nm)[0]
assert abs((1 - exposed) - seam_error) < 1e-8
plus_area = len(mask) * grid**2
double_fraction = bar_width**2 / plus_area
assert abs(2 * bar_length * bar_width - bar_width**2 - plus_area) < 1e-9
background = eta * plus_area / pitch_nm**2
largest_current = current_density * bar_length * bar_width * 1e-14 * 1e6


def in_nm(tiling):
    return "; ".join("x%d y%d w%d h%d" % tuple(v * grid for v in r)
                     for r in tiling)


print("Concave corners N, convex corners:", N, convex)
print("Chords, intersecting chord pairs:", len(chords), conflicts)
print("Largest disjoint chord set L:", L)
print("N - L + 1, minimum by search:", N - L + 1, R_min)
print("Vertex-grid cells, all partitions:", len(plus), len(all_plus))
print("Partitions by rectangle count:", dict(sorted(histogram.items())))
print("Minimum if overlap is allowed:", cover_min)
print("Finer plus: cells, partitions:", len(fine), sum(fine_histogram.values()))
print("Finer plus by rectangle count:", dict(sorted(fine_histogram.items())))
print("  of these with a crossing X>0:", crossing_cases)
print("  of these with a doubly cut corner D>0:", double_cases)
print("Distinct random polygons tested:", len(shapes))
print("  number of them by L:", dict(sorted(L_counts.items())))
print("Arm offset in the offset tests (nm):", grid)
print("Minimum, right arm offset only:", one_min)
print("Minimum, right and top arms offset:", two_min)
print("Bar length, bar width, search grid (nm):", bar_length, bar_width, grid)
print("Three-rectangle partitions on the search grid:", len(best))
for t in best:
    print("  shots (nm):", in_nm(t))
print("Seam length, 3 shots and 5 shots (nm):", seams[0], five_seam)
print("Maximum shot side assumed (nm):", max_side_nm)
print("Minimum shots with that limit:", limited)
print("  shots (nm):", in_nm(limited_example))
print("Dose (uC/cm2), current density (A/cm2):", dose, current_density)
print(f"Flash time, settling time (ns): {flash_ns:.1f}, {settle_ns:.1f}")
print(f"Number of pluses, pitch (nm): {number:.1e}, {pitch_nm:.0f}")
print(f"Pass time, 3 shots per plus (h): {hours(3):.2f}")
print(f"Pass time, 4 shots per plus (h): {hours(4):.2f}")
print(f"Pass time, 5 shots per plus (h): {hours(5):.2f}")
print(f"Blur sigma, seam gap (nm): {blur_nm:.1f}, {gap_nm:.1f}")
print(f"Dose deficit at seam centre (%): {100 * seam_error:.2f}")
print(f"Plus area (nm2): {plus_area}")
print(f"Doubly exposed area if bars overlap (%): {100 * double_fraction:.1f}")
print(f"Backscatter ratio eta: {eta:.2f}")
print(f"Mean backscatter background (% of forward dose): {100 * background:.1f}")
print(f"Beam current of the 600 nm bar shot (uA): {largest_current:.2f}")
print("tests ok")
```

Output:

```
Concave corners N, convex corners: 4 8
Chords, intersecting chord pairs: 4 4
Largest disjoint chord set L: 2
N - L + 1, minimum by search: 3 3
Vertex-grid cells, all partitions: 5 7
Partitions by rectangle count: {3: 2, 4: 4, 5: 1}
Minimum if overlap is allowed: 2
Finer plus: cells, partitions: 12 1506
Finer plus by rectangle count: {3: 2, 4: 12, 5: 59, 6: 204, 7: 394, 8: 441, 9: 281, 10: 96, 11: 16, 12: 1}
  of these with a crossing X>0: 964
  of these with a doubly cut corner D>0: 1360
Distinct random polygons tested: 118
  number of them by L: {0: 29, 1: 47, 2: 33, 3: 7, 4: 2}
Arm offset in the offset tests (nm): 50
Minimum, right arm offset only: 3
Minimum, right and top arms offset: 5
Bar length, bar width, search grid (nm): 600 200 50
Three-rectangle partitions on the search grid: 2
  shots (nm): x200 y0 w200 h200; x0 y200 w600 h200; x200 y400 w200 h200
  shots (nm): x200 y0 w200 h600; x0 y200 w200 h200; x400 y200 w200 h200
Seam length, 3 shots and 5 shots (nm): 400 800
Maximum shot side assumed (nm): 350
Minimum shots with that limit: 4
  shots (nm): x200 y0 w200 h200; x0 y200 w250 h200; x250 y200 w350 h200; x200 y400 w200 h200
Dose (uC/cm2), current density (A/cm2): 40.0 400.0
Flash time, settling time (ns): 100.0, 80.0
Number of pluses, pitch (nm): 1.0e+10, 1000
Pass time, 3 shots per plus (h): 1.50
Pass time, 4 shots per plus (h): 2.00
Pass time, 5 shots per plus (h): 2.50
Blur sigma, seam gap (nm): 15.0, 2.0
Dose deficit at seam centre (%): 5.32
Plus area (nm2): 200000
Doubly exposed area if bars overlap (%): 20.0
Backscatter ratio eta: 0.60
Mean backscatter background (% of forward dose): 12.0
Beam current of the 600 nm bar shot (uA): 0.48
tests ok
```
